# Why Holes, Unlike Isotropic Electrons, Absorb Normally Incident Infrared in Quantum Wells

**Question.** Infrared light travels along the growth axis $z$ of a quantum well, so its electric field lies in the plane of the layers. Why can it lift a hole from one subband to another, when an electron in a single band of isotropic mass needs a field component along $z$?

**Answer.** The field in the plane pushes a carrier in the plane. To change subband, that push must also alter the motion along $z$. For an isotropic electron the two motions are independent. For a hole they are tied together by the orbital character of the valence band.

## What the light couples to

Hole energies are counted positive, and both carriers are described by

$$H=C\sum_{a,b}D_{ab}k_ak_b+V(z),\qquad C=\frac{\hbar^2}{2m_0},\qquad k_z=-i\frac{d}{dz}.$$

Here $D_{ab}=D_{ba}$ is an inverse mass in units of $1/m_0$: a number for one band, a matrix in the band index for several. It is taken to be the same in well and barrier. The well is symmetric, unstrained and grown along [001].

The photon momentum is negligible, so the field is uniform and conserves the in-plane wavevector. It enters as $k_x\to k_x+A(t)$, where $A$ is the vector potential expressed as a wavevector. To first order,

$$H'=A\frac{\partial H}{\partial k_x}=2CA\,W_x,\qquad W_x=D_{xx}k_x+D_{xy}k_y+D_{xz}k_z .$$

The factor 2 arises because $k_x$ occurs twice in the quadratic form. $W_x$ is the velocity times $m_0/\hbar$. For several bands this substitution requires a photon energy well below the gap to the bands left out.

## The isotropic electron

With $D_{ab}=\delta_{ab}/m$ ($m$ in units of $m_0$), $W_x=k_x/m$ is a number. Subbands $i\neq f$ at the same in-plane wavevector have orthogonal envelopes, so

$$\langle f|W_x|i\rangle=\frac{k_x}{m}\langle f|i\rangle=0 .$$

Within this model the result is not limited to weak fields. The full change of $H$ is $C(2k_xA+A^2)/m$, a number that gives every subband the same phase. A field along $z$ instead brings in $W_z=k_z/m$, which connects envelopes of opposite parity.

## Where the hole's coupling comes from

The valence states at the zone centre are $p$-like orbitals $X,Y,Z$. An $s$-like conduction state $S$ lies above them by $E_g$, and $k\cdot p$ theory couples it through $H_{Sj}=iPk_j$, with $P^2=CE_P$. Eliminating $S$ in second order gives the valence electron energy

$$H_{ij}=\frac{(-iPk_i)(iPk_j)}{0-E_g}=-C\frac{E_P}{E_g}k_ik_j .$$

For holes the sign reverses. Orbitals $X$ and $Z$ are therefore joined by $+C(E_P/E_g)k_xk_z$. The full coefficient, including other remote bands, is written $6\gamma_3$ and defines the Luttinger parameter $\gamma_3$. The $s$ band contributes $E_P/(6E_g)=25000/(6\times1500)=2.78$ for rough GaAs values, of the same size as the adopted $\gamma_3=2.9$; values of $E_P$ from 23 to 29 eV give 2.5 to 3.2.

In the product $k_xk_z$, light acts on the first factor and confinement on the second. Differentiating by $k_x$ leaves $k_z$: the in-plane field turns an $X$ orbital into a $Z$ orbital and changes the envelope along $z$ in the same step.

## The heavy-hole to light-hole element

The term $6\gamma_3k_xk_z$ is shared equally between $D_{xz}$ and $D_{zx}$, so

$$D_{xz}=3\gamma_3\big(|X\rangle\langle Z|+|Z\rangle\langle X|\big).$$

Spin-orbit coupling selects the states of total angular momentum 3/2 at the band edge. The heavy hole (HH) and light hole (LH) with positive projection are

$$|{\rm HH}+\rangle=-\frac{(X+iY)\uparrow}{\sqrt2},\qquad |{\rm LH}+\rangle=\sqrt{\tfrac23}\,Z\uparrow-\frac{(X+iY)\downarrow}{\sqrt6}.$$

Acting on the heavy hole, $D_{xz}$ converts its $X$ part:

$$D_{xz}|{\rm HH}+\rangle=-\frac{3\gamma_3}{\sqrt2}Z\uparrow,\qquad \langle{\rm LH}+|D_{xz}|{\rm HH}+\rangle=-\sqrt{\tfrac23}\,\frac{3\gamma_3}{\sqrt2}=-\sqrt3\,\gamma_3 .$$

At zero in-plane wavevector only the $k_z$ term of $W_x$ survives, and

$$|W_x|=\sqrt3\,\gamma_3\,|\langle{\rm HH}n|k_z|{\rm LH}m\rangle| .$$

Since $k_z$ is odd, the envelopes must have opposite parity. HH1→LH2 is allowed, while HH1→LH1 and HH1→HH2 are closed at this point.

Spin-orbit coupling is not the source of the effect. The vector $D_{xz}|{\rm HH}+\rangle$ has squared length $9\gamma_3^2/2$ before any selection of states. Of this, $3\gamma_3^2$ goes to the light hole and $3\gamma_3^2/2$ to the split-off band.

## Finite in-plane wavevector

Let $k$ point along $x$. The diagonal elements of $D_{xx}$ are $\gamma_1+4\gamma_2$ for $X$ and $\gamma_1-2\gamma_2$ for $Y$ and $Z$. The other light hole contains $(X-iY)\uparrow/\sqrt6$, so

$$|\langle{\rm LH}-|D_{xx}|{\rm HH}+\rangle|=\frac{(\gamma_1+4\gamma_2)-(\gamma_1-2\gamma_2)}{\sqrt{12}}=\sqrt3\,\gamma_2 .$$

This opens HH1→LH1 with amplitude $\sqrt3\gamma_2k\langle{\rm HH1}|{\rm LH1}\rangle$ and a strength growing as $k^2$.

HH1→HH2 needs one such step and one $k_z$ step. Its amplitude begins at $k^2$ and its strength at $k^4$. When a small $k$ is doubled, the computed strengths rise by factors of 4.00 and 15.9, against the expected 4 and 16.

## Absorption as missing curvature

Define the dimensionless strength of a transition of energy $\Delta E$ as

$$f=\frac{4C|W|^2}{\Delta E}.$$

The operator that absorbs light also bends the subband. At small $k$ along $x$, the Hamiltonian contains $2CkW_x$, with $W_x$ taken at $k=0$, plus $Ck^2D_{xx}$. In HH1 the mean of $D_{xx}$ is $\tfrac12[(\gamma_1+4\gamma_2)+(\gamma_1-2\gamma_2)]=\gamma_1+\gamma_2$. Second-order perturbation theory gives

$$E(k)-E(0)=Ck^2(\gamma_1+\gamma_2)-\sum_f\frac{4C^2k^2|W_{x,f}|^2}{\Delta E_f}
=Ck^2\Big(\gamma_1+\gamma_2-\sum_f f_{x,f}\Big).$$

The bracket is $m_0/m_\parallel$, with $m_\parallel$ the in-plane mass. Hence

$$\sum_f f_{x,f}=\gamma_1+\gamma_2-\frac{m_0}{m_\parallel}.$$

At $k=0$ the normal-incidence strength of HH1 equals the in-plane curvature it has lost by mixing with other subbands. At finite $k$ the mean of $D_{xx}$ in the mixed state (8.5 at $k=0.1$ nm⁻¹ in the well below) replaces $\gamma_1+\gamma_2$, and the local curvature replaces $m_0/m_\parallel$. An isotropic electron loses none and absorbs none.

The word "isotropic" matters. For one band with a tilted inverse-mass tensor $w$, completing the square gives

$$w_{zz}k_z^2+2w_{xz}k_xk_z+w_{xx}k_x^2=w_{zz}\Big(k_z+\frac{w_{xz}}{w_{zz}}k_x\Big)^2+\Big(w_{xx}-\frac{w_{xz}^2}{w_{zz}}\Big)k_x^2 .$$

A phase factor in the envelope removes the shift of $k_z$. The curvature deficit, and therefore the total $x$ strength, is $w_{xz}^2/w_{zz}$. For rough Si valley masses 0.92 and 0.19 tilted by 45°, $w_{zz}=(1.087+5.263)/2=3.175$ and $w_{xz}=(1.087-5.263)/2=-2.088$. The strength is $4.36/3.175=1.37$, as the numerical sum over subbands also gives. Such electrons do absorb at normal incidence. In Si this tilt requires growth along [110]; for growth along [001] the valleys are anisotropic but untilted, $w_{xz}=0$, and the strength vanishes.

## Numbers for a GaAs well

Take an 8 nm well with 200 meV hole barriers and rough GaAs parameters $\gamma_1=6.9$, $\gamma_2=2.1$, $\gamma_3=2.9$. HH1 lies at 11.4 meV and LH2 at 129.0 meV, so $\Delta E=117.6$ meV, or 10.5 μm. With $\langle k_z\rangle=0.2907$ nm⁻¹ between them,

$$|W_x|=1.732\times2.9\times0.2907=1.46\ {\rm nm^{-1}},\qquad f_x=\frac{4\times38.1\times1.46^2}{117.6}=2.76 .$$

All final states together give 2.84. The curvature found separately from the dispersion is 6.16, and $6.9+2.1-6.16=2.84$, as the sum rule demands.

An electron of mass 0.067 in an 8 nm well with 300 meV barriers has strength 14.8 for a field along $z$ and zero, to rounding error, for a field along $x$. Setting $\gamma_2=\gamma_3=0$ makes $D_{ab}$ a multiple of the unit matrix, as for the electron. At $k=0.1$ nm⁻¹ the hole's $x$ strength then falls from 4.1 to zero. Spherical bands alone do not remove it: with $\gamma_2=\gamma_3=2.5$ the bulk dispersion is isotropic, and the total strength is still 2.1 at $k=0$.

Direct propagation in time tests the coupling. For $A=A_0\sin\omega t$ at resonance, half the amplitude of $2CA_0W_x\sin\omega t$ rotates with the transition, giving a population loss $\sin^2(CA_0|W_x|t/\hbar)$. The formula predicts 0.2248 for the chosen pulse, and propagation gives 0.2245. An electron driven at its own resonance with the same $A_0$ along $x$ loses nothing.

## Absorbed fraction

The same coupling gives the golden-rule rate $(2\pi/\hbar)(CA_0|W_x|)^2g$, where $g$ is a line shape of unit area in energy. For $N$ holes per area, the absorbed power is $N\Delta E$ times this rate. The light intensity is $\tfrac12n\epsilon_0cF^2$, with refractive index $n$ and $eF=\Delta E\,A_0$. In the ratio $A_0$ cancels:

$$\eta=\frac{4\pi e^2C^2|W_x|^2}{\hbar n\epsilon_0c\,\Delta E}Ng=\frac{\pi e^2C}{\hbar n\epsilon_0c}Nfg=\frac{4\pi^2\alpha C}{n}Nfg ,$$

where $\alpha=e^2/(4\pi\epsilon_0\hbar c)\approx1/137$. For $n=3.3$ the prefactor is $39.5\times38.1/(137\times3.3)=3.33$ meV nm². A Lorentzian of full width 15 meV has peak $g=2/(15\pi)=0.0424$ meV⁻¹. With $N=10^{12}$ cm⁻² $=0.01$ nm⁻²,

$$\eta=3.33\times0.01\times2.76\times0.0424=3.9\times10^{-3},$$

or 0.39 % per well, if every hole sat at $k=0$.

The holes do not sit there. Summing over their thermal distribution at 77 K lowers the high-energy maximum to 0.10 %, at 124 meV, in the four-band model; with the split-off band included it is about 0.08 %, near 112 meV. Holes in higher subbands cannot account for this, since 92 % remain in the lowest one. The strength is spread rather than lost: above 70 meV it totals 2.95 per hole, against 2.84 at $k=0$. Mixing at finite $k$ divides it among several subbands and shifts the transition energies. HH3 lies 30 meV below LH2 and has opposite envelope parity. Between them $\langle k_z\rangle=0.27$ nm⁻¹, so their coupling $2Ck\sqrt3\gamma_3\langle k_z\rangle$ is 26 meV at $k=0.25$ nm⁻¹ and 36 meV at the mean hole wavevector of 0.35 nm⁻¹, comparable with their spacing.

## The model beside real wells

The wavelength lies in the range of GaAs/AlGaAs long-wave infrared detectors, although p-type detectors typically use narrower wells, with the final state near or above the barrier top. The weak absorption of one well is a reason to stack many. The largest correction computed is the split-off band, 340 meV away. Including it at $k=0$ moves HH1→LH2 to 106 meV (11.7 μm) and lowers its strength to 2.33, or 10 % and 16 % below the four-band values. Space charge in a uniformly doped well shifts the line by about −2 meV. LH2 has 24 % of its probability in the barriers, whose different Luttinger parameters are ignored. Treating the conduction band explicitly (eight bands, $k=0$) moves the six-band line further: to 104 meV with strength 2.0 if the gap is the same everywhere, and to 100 meV (12.4 μm) with strength 2.2 if the barrier gap is 500 meV wider, which also lowers the Luttinger parameters there. Exchange, strain, interface roughness and bulk inversion asymmetry are also left out. LH2 is bound 71 meV below the barrier top, so these figures describe absorption, not photocurrent.

Real electron wells also break the ideal rule slightly. If the mass depends on $z$, $W_x=k_x/m(z)$ no longer multiplies a plain overlap. For a uniform field, parity in a symmetric well still forbids the spin-conserving 1→2 transition, but a bias removes that protection. So does the photon momentum neglected above: the phase $e^{iqz}$ of the light, with $q\approx2\times10^{-3}$ nm⁻¹, opens this line at about $2\times10^{-5}$ of its $z$ strength for $k=0.25$ nm⁻¹ along the field, without bias and even for a constant mass. Spin-orbit coupling through the valence band also opens a spin-flip 1→2 transition without bias, of order $10^{-6}$ of the $z$ strength for these parameters. With a barrier mass of 0.10, a bias of 20 kV/cm and $k=0.25$ nm⁻¹, the mass mismatch alone makes the $x$ absorption of the 1→2 line about $10^{-5}$ of its $z$ absorption. Transitions to unbound states of the same parity (the well binds only two levels), starting at 245 meV and strongest near 270 meV, need no bias and bring the total $x$ strength to about $10^{-3}$ of the $z$ strength. The numerical output lists the remaining values.

## Table of computed values

```
C = hbar^2/(2 m0): 38.1 meV nm^2
Luttinger g1, g2, g3 (rough GaAs): 6.9 2.1 2.9
well width, each barrier: 8.0 10.0 nm
hole, electron barrier heights: 200.0 300.0 meV
E_P (rough): 25000 meV
band gap (rough): 1500 meV
s-band contribution to g3, E_P/(6 Eg): 2.778
HH mass along z: 0.37 m0
LH mass along z: 0.0901 m0
HH1, HH2, HH3: 11.4 45.1 99.4 meV
LH1, LH2: 34.5 129.0 meV
HH1-LH2 energy: 117.6 meV
HH1-LH2 wavelength: 10.5 um
|<HH1|kz|LH2>|: 0.2907 1/nm
|Wx| HH1-LH2: 1.46 1/nm
x strength HH1-LH2: 2.761
x strength HH1 to all: 2.838
HH1 in-plane curvature m0/m (from dispersion): 6.162
HH1 in-plane mass: 0.162 m0
z strength HH1-HH2: 2.613
HH1-HH2 x strength ratio on doubling k: 15.86
HH1-LH1 x strength ratio on doubling k: 3.998
total x strength of holes at k = 0.1/nm: 4.125
same with g2 = g3 = 0: 2.5e-31
electron mass in well (rough): 0.067 m0
electron 1-2 energy: 132.7 meV
electron wavevector used (Fermi): 0.251 1/nm
electron x strength, total: 4.4e-31
electron z strength 1-2: 14.76
tilted valley masses (rough Si): 0.92 0.19 m0, tilt 45 deg
tilted valley total x strength: 1.373
driving field on holes: 5.29 kV/cm
hole loss, x field: 0.2245; predicted 0.2248
electron loss, x field: 0.0e+00
electron loss, z field: 0.2269; predicted 0.2274
hole density: 1e+12 cm^-2
temperature: 77.0 K; line width (FWHM): 15.0 meV
refractive index, permittivity (rough): 3.3 13.0
absorbed per well, all holes at k = 0: 0.39 %
absorbed per well at 30 meV: 0.090 %
absorbed per well at 50 meV: 0.047 %
absorbed per well at 70 meV: 0.067 %
absorbed per well at 90 meV: 0.043 %
absorbed per well at 110 meV: 0.045 %
absorbed per well at 130 meV: 0.091 %
absorbed per well at 150 meV: 0.057 %
largest absorption in 70-200 meV lies at: 124 meV
absorbed per well there: 0.0996 %
share of holes in lowest subband: 91.6 %
split-off energy (rough): 340 meV
six-band HH1-LH2 energy: 106.4 meV
six-band x strength HH1-LH2: 2.328
space-charge shift of HH1-LH2, doped well: -1.8 meV
LH2 probability in barriers: 24.4 %
bias field on electron well: 20 kV/cm
electron barrier mass (rough): 0.1 m0
x/z absorption ratio from mass mismatch: 1.2e-05
```
